# How a Coherent Core-Shell Nanowire Shares Its Axial Misfit Strain, part 2

A semiconductor nanowire has a core and a surrounding shell with slightly different lattice constants, $a_c$ and $a_s$. The interface is coherent, so both share one repeat distance along the wire, the $z$ direction. How much of the mismatch does the core take, and what stresses result?

The mismatch $f=(a_s-a_c)/a_c$ is equal in all directions. Positive strain means extension and positive stress means tension. Displacements and total strains are measured from the core lattice. Elastic strains are measured from each material's own lattice, so to first order the shell's elastic normal strains are the total strains minus $f$.

The cross-sectional areas are $A_c$ and $A_s$, with $A=A_c+A_s$ and $\phi=A_s/A$. A round wire has core radius $R_c$ and outer radius $R$, so $1-\phi=R_c^2/R^2$. Young's modulus is $E$ and Poisson's ratio $\nu$; subscripts $c$ and $s$ mark separate core and shell values.

Far from the ends, the total axial strain is

$$
e=\varepsilon_0+\kappa_xx+\kappa_yy, \tag{3}
$$

where the linear terms describe bending. Axial Hooke's law is

$$
E\varepsilon^{\rm el}_{zz}
=\sigma_{zz}-\nu(\sigma_{xx}+\sigma_{yy}). \tag{4}
$$

The total axial force and the section average of each transverse stress vanish. For equal isotropic constants and no bending, the elastic axial strains are

$$
\varepsilon_c=f\phi,\qquad
\varepsilon_s=f\phi-f=-f(1-\phi). \tag{2}
$$

For a concentric round wire with unequal Young's moduli but a common Poisson ratio,

$$
\varepsilon_c=f\frac{E_sA_s}{E_cA_c+E_sA_s}. \tag{6}
$$

With equal Young's moduli but unequal Poisson ratios,

$$
E(A\varepsilon_c-fA_s)=-(\nu_c-\nu_s)S_c, \tag{7}
$$

where $S_c$ is the integral of $\sigma_{xx}+\sigma_{yy}$ over the core.

The worked wire is round, with $R_c=15$ nm, $R=30$ nm, $f=0.500\%$, $E=100$ GPa and $\nu=0.30$. Thus $A_c=706.9\ {\rm nm}^2$, $\phi=0.750$ and $\varepsilon_c=0.375\%$. Lowering only the shell modulus to $90$ GPa reduces $\varepsilon_c$ by about $2.7\%$.

### The stress in a round wire

The strain is simple, but the core stress is not $E\varepsilon_c$. To find it, let $u(r)$ be the radial displacement. The total radial and hoop strains are $u'$ and $u/r$, where the prime denotes $d/dr$. Within either material the mismatch is constant. With Lamé constants $\lambda$ and $\mu$, Hooke's law gives

$$
\frac{d\sigma_{rr}}{dr}
=\lambda\frac{d}{dr}\left(u'+\frac ur\right)+2\mu u'',
$$

$$
\frac{\sigma_{rr}-\sigma_{\theta\theta}}r
=\frac{2\mu}{r}\left(u'-\frac ur\right)
=2\mu\frac{d}{dr}\left(\frac ur\right).
$$

Radial equilibrium requires the sum of these expressions to be zero:

$$
(\lambda+2\mu)\frac{d}{dr}\left(u'+\frac ur\right)=0.
$$

Thus $u'+u/r$ is constant, whose solution is $u=cr+d/r$. The core must have $d=0$ to remain finite at its centre. Its radial and hoop stresses are therefore equal and uniform; call them $\sigma_t$.

In the shell, $u'=c-d/r^2$ and $u/r=c+d/r^2$. Their sum is constant and their difference varies as $1/r^2$. The stresses consequently have the form

$$
\sigma_{rr}=P-\frac Q{r^2},\qquad
\sigma_{\theta\theta}=P+\frac Q{r^2}.
$$

The outer surface is free, so $P=Q/R^2$. Radial stress is continuous at the interface:

$$
\sigma_t=P-\frac Q{R_c^2}. \tag{8}
$$

Let $\sigma_c$ and $\sigma_s$ be the axial stresses in core and shell. Axial Hooke's law in the two parts reads

$$
E\varepsilon_c=\sigma_c-2\nu\sigma_t,\qquad
E(\varepsilon_c-f)=\sigma_s-2\nu P.
$$

Subtracting and using (8) gives

$$
\sigma_c-\sigma_s
=Ef+2\nu(\sigma_t-P)
=Ef-\frac{2\nu Q}{R_c^2}. \tag{9}
$$

The total hoop strain is also continuous at $R_c$, because it equals $u/R_c$. On the two sides,

$$
E\frac{u}{R_c}=\sigma_t-\nu(\sigma_t+\sigma_c),
$$

$$
E\left(\frac{u}{R_c}-f\right)
=P+\frac Q{R_c^2}-\nu(\sigma_t+\sigma_s).
$$

Subtract the second equation from the first. By (8), $\sigma_t-P-Q/R_c^2=-2Q/R_c^2$. Thus

$$
Ef=-\frac{2Q}{R_c^2}-\nu(\sigma_c-\sigma_s).
$$

Insert (9) and collect the terms:

$$
Ef(1+\nu)=-\frac{2(1-\nu^2)Q}{R_c^2}.
$$

Since $1-\nu^2=(1-\nu)(1+\nu)$,

$$
Q=-\frac{EfR_c^2}{2(1-\nu)}.
$$

From (8),

$$
\sigma_t=-\frac Q{R_c^2}
\left(1-\frac{R_c^2}{R^2}\right)
=\frac{Ef\phi}{2(1-\nu)}. \tag{10}
$$

Finally,

$$
\sigma_c=Ef\phi+2\nu\sigma_t
=Ef\phi\left(1+\frac{\nu}{1-\nu}\right)
=\frac{Ef\phi}{1-\nu}. \tag{11}
$$

A shell with the larger lattice pulls the core outward as well as lengthwise. The outward tension tends to shorten the core through the Poisson effect, so a larger axial tension is needed for the same axial strain.

For the worked wire,

$$
\sigma_c=\frac{100\ {\rm GPa}\times0.00375}{0.70}
=0.536\ {\rm GPa},\qquad
\sigma_t=0.268\ {\rm GPa}.
$$

Using $E\varepsilon_c$ alone would give $0.375$ GPa, a value $30\%$ below the axial stress in (11). The axial force in the core is $0.5357\ {\rm GPa}\times706.9\ {\rm nm}^2=379$ nN. The shell carries an equal compressive force.

The transverse stress also settles the effect of unequal Poisson ratios. In (7), $S_c=2\sigma_tA_c$. To first order in $\nu_c-\nu_s$, use (10) with a common $\nu$ to obtain

$$
\frac{\varepsilon_c-f\phi}{f\phi}
=-\frac{(\nu_c-\nu_s)(1-\phi)}{1-\nu}.
$$

Raising the core's Poisson ratio to $0.32$ while leaving the shell at $0.30$ gives $-0.02\times0.25/0.70=-0.71\%$. Solving the same radial equations with the two Poisson ratios, without the first-order approximation, gives $-0.74\%$.

### The free end

Near a free end, neighbouring sections are not equivalent and the uniform-strain argument fails. The worked wire was therefore also solved as a finite elastic body $240$ nm long, with free ends and without requiring plane sections. At its middle the mean core strain is $0.375\%$, in agreement with $f\phi$.

The mean core strain differs from the middle value by more than $5\%$ within about $44$ nm of an end. At every calculated position more than one wire diameter, $60$ nm, from the end, the difference is below $3\%$. The formula is therefore suited to the interior of a wire several diameters long, and not to its tip.

### An off-centre core

If the core is displaced, its pull is unbalanced and the wire bends. Consider equal isotropic constants. Put the origin at the centroid of the whole wire, choose principal axes of the section, and let the core centroid lie at $x=x_c$, $y=0$. Equation (3) becomes $e=\varepsilon_0+\kappa x$.

A free end carries no bending moment, so $\int x\sigma_{zz}dA=0$. The transverse stresses must be treated with equal care. In-plane equilibrium gives the identities

$$
\frac{\partial}{\partial x}\left(\frac{x^2\sigma_{xx}}2\right)
+\frac{\partial}{\partial y}\left(\frac{x^2\sigma_{xy}}2\right)
=x\sigma_{xx},
$$

$$
\frac{\partial(xy\sigma_{xy})}{\partial x}
+\frac{\partial(xy\sigma_{yy})}{\partial y}
=x\sigma_{yy}+y\sigma_{xy},
$$

$$
\frac{\partial}{\partial x}\left(\frac{y^2\sigma_{xx}}2\right)
+\frac{\partial}{\partial y}\left(\frac{y^2\sigma_{xy}}2\right)
=y\sigma_{xy}.
$$

The integral of each left side is zero because the outer surface is free. The third identity removes $y\sigma_{xy}$ from the second, so $\int x(\sigma_{xx}+\sigma_{yy})dA=0$. Multiplying axial Hooke's law by $x$ and integrating then gives

$$
0=\int x\varepsilon^{\rm el}_{zz}\,dA
=\kappa I-f\int_{\rm shell}x\,dA,
\qquad I=\int x^2dA.
$$

The first moments of core and shell cancel about the wire's centroid. Hence $\int_{\rm shell}x\,dA=-A_cx_c$, and

$$
\kappa=-\frac{fA_cx_c}{I}. \tag{12}
$$

A common centroid gives $\kappa=0$, as promised. When $f>0$, the stretched core shortens the side towards which it is displaced.

For a circular wire, averaging over directions gives $I=\frac12\int_0^R r^2(2\pi r)dr=\pi R^4/4$. A $1.0$ nm displacement in the worked wire produces a bending radius $1/|\kappa|=180\ \mu$m. The strain change across one core radius is $2.2\%$ of the central estimate $f\phi$.

### Surface stress and temperature

A solid surface can carry a force per length. Let an isotropic surface stress $\tau$ act on the outer wall of a wire with uniform isotropic elastic constants. It adds a uniform bulk stress.

Across a transverse section, the bulk force and surface force must cancel:

$$
\pi R^2\sigma_{zz}+2\pi R\tau=0,
\qquad \sigma_{zz}=-\frac{2\tau}{R}.
$$

For the force across a diametral plane, unit wire length gives $2R\sigma_t+2\tau=0$, so the added transverse stress is $-\tau/R$. Hooke's law then yields

$$
\Delta\varepsilon
=\frac1E\left(-\frac{2\tau}{R}+\frac{2\nu\tau}{R}\right)
=-\frac{2(1-\nu)\tau}{ER}.
$$

For a trial value $\tau=1.00$ N/m, this is $-0.047\%$ strain, or $-12\%$ of the misfit-induced core strain. The trial is not a prediction for a particular surface.

Temperature enters through the mismatch. If the shell's linear expansion coefficient exceeds the core's by $\Delta\alpha$, heating by $\Delta T$ changes $f$ by $\Delta\alpha\Delta T$ to first order. If the interface remains coherent and the elastic constants are held fixed, the core strain changes by $\phi\Delta\alpha\Delta T$.

Suppose growth is $500$ K hotter than use and $\Delta\alpha=1.0\times10^{-6}$ K$^{-1}$. The core strain at growth is then larger by

$$
0.750\times1.0\times10^{-6}\times500=0.0375\%,
$$

which is $10\%$ of its value at use. No correction is needed at use if $f$ was specified there.

### Can a dislocation relieve the strain?

The formula assumes coherence; it does not establish it. As one trial route to relaxation, insert an extra disc of core material, of thickness $b$ and radius $R_c$. The disc's edge is a prismatic dislocation loop around the core. For $f>0$ it supplies extra length to the stretched core.

The interaction with the existing stress follows from elastic energy. Let $\boldsymbol\sigma$ be the misfit stress and $\mathbf v$ the displacement due to the disc. The energy of the two fields together contains the cross term $\int\boldsymbol\sigma:\nabla\mathbf v\,dV$. Since $\boldsymbol\sigma$ is in equilibrium and the outer surface is free, integration by parts leaves the two faces of the cut. Their outward normals are opposite, so

$$
\Delta U_{\rm int}
=\int_{\rm disc}\sigma_c(v_z^- -v_z^+)\,dA
=-b\sigma_cA_c.
$$

The energy gained is therefore $b\sigma_cA_c$. Against it stands the loop's own elastic energy.

To estimate that cost, replace the wire by an infinite isotropic medium with shear modulus $\mu=E/[2(1+\nu)]$. By symmetry, opening a plane requires normal pressure but no shear stress. Consider one half-space, $z>0$, under surface pressure $p\cos kx$. With $C=p/(2\mu k)$, try

$$
u_x=-C(1-2\nu-kz)e^{-kz}\sin kx,
$$

$$
u_z=C[2(1-\nu)+kz]e^{-kz}\cos kx.
$$

The divergence is

$$
\nabla\cdot\mathbf u=-2Ck(1-2\nu)e^{-kz}\cos kx.
$$

The functions $e^{-kz}\sin kx$ and $e^{-kz}\cos kx$ are harmonic. Applying the Laplacian to the terms with an additional $kz$ gives

$$
\nabla^2u_x=-2Ck^2e^{-kz}\sin kx,\qquad
\nabla^2u_z=-2Ck^2e^{-kz}\cos kx.
$$

The corresponding derivatives of $\nabla\cdot\mathbf u$ are $2Ck^2(1-2\nu)e^{-kz}$ times the same sine and cosine. Thus $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$, which is elastic equilibrium.

At $z=0$, $\partial_zu_x=2Ck(1-\nu)\sin kx$ and $\partial_xu_z$ is its negative, so the shear stress vanishes. The normal stress is

$$
\sigma_{zz}=2\mu\left(\partial_zu_z+
\frac{\nu}{1-2\nu}\nabla\cdot\mathbf u\right)
=-2\mu Ck\cos kx=-p\cos kx.
$$

The trial field is correct. Its surface displacement has amplitude $(1-\nu)p/(\mu k)$. Each face moves by half the total opening $\delta$, so

$$
p=\frac{\mu k}{2(1-\nu)}\delta.
$$

The work of opening is $\frac12\int p\delta\,dA$. For a disc, the Fourier transform of the opening is

$$
\tilde\delta(k)=b\int_0^{R_c}2\pi rJ_0(kr)\,dr
=\frac{2\pi bR_cJ_1(kR_c)}k,
$$

where $J_0$ and $J_1$ are Bessel functions. Parseval's identity gives

$$
W=\frac12\int_0^\infty\frac{2\pi k\,dk}{(2\pi)^2}
\frac{\mu k}{2(1-\nu)}|\tilde\delta(k)|^2.
$$

Insert the transform and set $x=kR_c$:

$$
W=\frac{\pi\mu b^2R_c}{2(1-\nu)}J,\qquad
J=\int_0^\infty J_1^2(x)e^{-xr_0/R_c}\,dx.
$$

The exponential has been added because continuum elasticity fails at the sharp dislocation core. Without it the integral diverges logarithmically. The length $r_0$ is a model cut-off.

Take $b=r_0=0.40$ nm. Then $J=1.179$ and $\mu=38.46$ GPa. Using $1\ {\rm GPa\,nm^3}=10^{-18}$ J, the gain and cost are

$$
b\sigma_cA_c=0.40\ {\rm nm}\times378.67\ {\rm nN}
\simeq945\ {\rm eV},
$$

$$
W=\frac{\pi(38.46)(0.40)^2(15)(1.179)}{2(0.70)}
\ {\rm GPa\,nm^3}\simeq1.5\ {\rm keV}.
$$

Their ratio is about $0.62$, so this estimate does not favour the loop. The ratio depends on the cut-off: at the same $b$ it is $0.45$ for $r_0=0.10$ nm and $0.76$ for $r_0=0.80$ nm. It does not prove that the wire is stable. A free surface lets the elastic field relax and cannot raise the cost above the infinite-medium value; for the worked wire it lowers the cost by about $7\%$ and raises the ratio to about $0.67$. Other dislocations and a different core cut-off may also change the conclusion. At fixed $f$, $\phi$ and material constants, the gain grows as $R_c^2$, whereas the cost grows as $R_cJ$. Larger cores are therefore more vulnerable to this route once the slow growth of $J$ is outweighed by $R_c$. With $b=r_0=0.40$ nm and the infinite-medium cost, the ratio reaches one near $R_c=28$ nm, less than twice the worked core radius.

### The model beside real wires

The dimensions and elastic constants used here are round values in the rough regime of III-V core-shell wires. Real constants depend strongly on direction: in GaAs the axial modulus and Poisson ratio are about $85$ GPa and $0.31$ along [100] but about $141$ GPa and $0.19$ along [111]. The stresses and loop energies above are therefore isotropic model values. The mismatch of $0.5\%$ is modest, since some material pairs differ by several per cent. A real wire may have a hexagonal section. With uniform stiffness and a centred core, that shape leaves the axial strain unchanged. The core stress is then no longer uniform, although for the worked isotropic constants and $\phi=0.75$ its averages, about $0.535$ and $0.267$ GPa, stay close to (11) and (10). Real pairs also have unequal elastic constants. For the trial $10\%$ reduction in shell modulus, the strain falls by about $2.7\%$. Real contrasts can be larger. In linear theory, for a [111] GaAs core at $\phi=0.75$, shell constants of InAs (axial modulus ratio $0.69$) lower the strain by about $9\%$ and those of GaP (ratio $1.18$) raise it by about $4\%$. Equation (6) with the axial moduli gives both changes to within one percentage point. Loss of coherence is more serious, because the shared-period condition itself then fails. The area-fraction rule is suited to estimating strain in the interior of a coherent, nearly centred wire with similar elastic constants.

## Values computed for the example and the checks

```
Rough regime: III-V core-shell nanowires
Core diameter: 30.0 nm
Shell thickness: 15.0 nm
Wire diameter: 60.0 nm
Mismatch: 0.500 %
Young's modulus: 100.0 GPa
Poisson ratio: 0.30 (no unit)
Core area: 706.9 nm^2
Shell area: 2120.6 nm^2
Shell area fraction: 0.7500 (no unit)
Core axial strain, formula: 0.3750 %
Core axial strain, finite wire: 0.3750 %
Shell axial strain: -0.1250 %
E times core strain: 0.3750 GPa
Core axial stress, formula: 0.5357 GPa
Core axial stress, finite wire: 0.5360 GPa
Core radial stress, formula: 0.2679 GPa
Core radial stress, finite wire: 0.2684 GPa
Core axial force: 378.67 nN
Trial shell modulus: 90.0 GPa
Core strain change from modulus: -2.69 %
Trial core Poisson ratio: 0.32 (no unit)
Core strain change, Poisson: -0.73 %
First-order Poisson estimate: -0.71 %
Core strain change, finite f: -0.125 %
Trial surface stress: 1.00 N/m
Added surface strain: -0.0467 %
Surface/core strain: -12.44 %
Growth minus use temperature: 500 K
Trial expansion difference: 1.0e-06 1/K
Thermal core strain change: 0.0375 %
Thermal/core strain: 10.00 %
Trial core offset: 1.0 nm
Bending radius: 180.0 um
Bend strain over core radius/core strain: 2.22 %
End zone with over 5% change: 44.1 nm
Change one diameter from end: 0.556 %
Inserted disc thickness: 0.40 nm
Dislocation cut-off: 0.40 nm
Shear modulus: 38.46 GPa
Loop integral: 1.1792 (no unit)
Energy gained by loop: 945 eV
Energy cost of loop: 1525 eV
Loop gain/cost: 0.620 (no unit)
```
